**Intrinsic-carrier limit of lightly doped 4H-SiC**

The program finds the temperature $T$ at which the intrinsic density $n_i$ reaches $n_*=10^{15}\ \mathrm{cm^{-3}}$, from $T=E_0/(2kL)$ with $L=\ln(N_{\rm eff}/n_*)+b/2k$. Here $N_{\rm eff}$ is the geometric mean of the effective densities of states of the two bands, $b$ the linear rate of gap narrowing, $E_0$ the gap extrapolated linearly to zero temperature, and $k$ the Boltzmann constant. The formulas are compared with Fermi–Dirac sums over a cubic k-grid with anisotropic electron masses, and with the chemical potential found numerically from charge neutrality. The program asserts agreement for the density in one band, the intrinsic density at 1000 K, the crossing temperatures, the logarithmic slope, the carrier densities of a doped layer, and the gap that would put the crossing at 1000 K. It also asserts that the errors of the iteration shrink by the predicted factor $-3/(2L)$, and that every crossing considered lies above 1000 K. With rough band parameters the output gives a crossing at 1328 K, and 1132 K for a pessimistic set. With every donor taken as ionised, at 1000 K the electron density of a layer doped to $10^{15}\ \mathrm{cm^{-3}}$ exceeds the doping by a fraction $3\times10^{-5}$, or 0.8% in the pessimistic case. Incomplete ionisation of the donors, which can outweigh the smaller of these two excesses, is not calculated, nor are junction leakage and other device limits.

## Check in Python

```python
"""Temperature at which the intrinsic density of 4H-SiC reaches 1e15 cm^-3.

Result under test:
    T = E0 / (2 k L),   L = ln(N_eff(T) / n_target) + b / (2 k)
with N_eff = sqrt(Nc Nv), gap Eg(T) = E300 - b (T - 300 K),
E0 = E300 + b * 300 K, and k the Boltzmann constant.
Nc, Nv are the effective densities of states of the two bands.
The formulas are compared with Fermi-Dirac sums over a k-grid and a
numerical solution of charge neutrality.
Units: eV, K, cm, electron masses. Band parameters are rough inputs.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

K_B = const.k / const.e
HBAR2_OVER_M = const.hbar**2 / const.m_e / const.e * 1e4  # eV cm^2

ELECTRON_MASSES = (0.6, 0.3, 0.3)
HOLE_MASSES = (1.0, 1.0, 1.0)
VALLEYS = 3
TARGET = 1e15
DOPING = 1e15
T_REF = 300.0
T_CLAIM = 1000.0

# gap at 300 K (eV), narrowing (eV/K), factor on both densities of states
BASE = (3.2, 4e-4, 1.0)
PESSIMISTIC = (3.1, 6e-4, 4.0)
FIXED_GAP = (3.2, 0.0, 1.0)


def gap(T, case):
    return case[0] - case[1] * (T - T_REF)


# ---------- derived formulas ----------
def effective_dos(T, masses, valleys):
    mass = np.prod(masses) ** (1 / 3)
    return 2 * valleys * (mass * K_B * T
                          / (2 * np.pi * HBAR2_OVER_M)) ** 1.5


def n_eff(T, case):
    nc = effective_dos(T, ELECTRON_MASSES, VALLEYS)
    nv = effective_dos(T, HOLE_MASSES, 1)
    return case[2] * np.sqrt(nc * nv)


def ni_formula(T, case):
    return n_eff(T, case) * np.exp(-gap(T, case) / (2 * K_B * T))


def log_term(T, case, target):
    return np.log(n_eff(T, case) / target) + case[1] / (2 * K_B)


def iterate(case, target, rounds):
    e0 = case[0] + case[1] * T_REF
    temps = [T_CLAIM]
    for _ in range(rounds):
        temps.append(e0 / (2 * K_B * log_term(temps[-1], case, target)))
    return temps


def doped_formula(ni):
    n = DOPING / 2 + np.sqrt(DOPING**2 / 4 + ni**2)
    return n, n - DOPING


# ---------- direct evaluation from the definition ----------
def band_sum(distance, T, masses, valleys):
    """Carriers per cm^3; distance = band edge to Fermi level (eV)."""
    kt = K_B * T
    step = 0.4 * np.sqrt(2 * min(masses) * kt / HBAR2_OVER_M)
    kmax = 6.5 * np.sqrt(2 * max(masses) * kt / HBAR2_OVER_M)
    count = int(np.ceil(kmax / step))
    k2 = (step * np.arange(-count, count + 1)) ** 2
    ex, ey, ez = [HBAR2_OVER_M * k2 / (2 * m) for m in masses]
    energy = ex[:, None, None] + ey[None, :, None] + ez[None, None, :]
    occupation = 1 / (np.exp((energy + distance) / kt) + 1)
    return 2 * valleys * occupation.sum() * (step / (2 * np.pi)) ** 3


def direct_densities(T, eg, factor, doping):
    """Solve n - p = doping for the Fermi level; return n and p."""
    def both(mu):
        n = factor * band_sum(eg - mu, T, ELECTRON_MASSES, VALLEYS)
        p = factor * band_sum(mu, T, HOLE_MASSES, 1)
        return n, p

    def imbalance(mu):
        n, p = both(mu)
        return np.log(n / (p + doping))

    mu = brentq(imbalance, 0.2 * eg, 0.8 * eg, xtol=1e-12)
    return both(mu)


def ni_direct(T, case):
    return direct_densities(T, gap(T, case), case[2], 0.0)[0]


def crossing_direct(case, target):
    return brentq(lambda T: np.log(ni_direct(T, case) / target),
                  800.0, 2000.0, xtol=1e-5)


# ---------- tests ----------
def close(a, b, rel):
    return abs(a / b - 1) < rel


# Boltzmann form and density-of-states mass of an anisotropic valley
distance = 1.4
nc_claim = effective_dos(T_CLAIM, ELECTRON_MASSES, VALLEYS)
assert close(band_sum(distance, T_CLAIM, ELECTRON_MASSES, VALLEYS),
             nc_claim * np.exp(-distance / (K_B * T_CLAIM)), 1e-5)

# crossing temperatures for every parameter set and the strict criterion
crossings = {}
for name, case, target in (("base", BASE, TARGET),
                           ("pessimistic", PESSIMISTIC, TARGET),
                           ("fixed", FIXED_GAP, TARGET),
                           ("strict", BASE, 0.1 * DOPING)):
    crossings[name] = iterate(case, target, 40)[-1]
    assert close(crossings[name], crossing_direct(case, target), 1e-5)
    assert crossings[name] > T_CLAIM
T_star = crossings["base"]

# intrinsic density at 1000 K
ni_claim = ni_formula(T_CLAIM, BASE)
ni_pess = ni_formula(T_CLAIM, PESSIMISTIC)
assert close(ni_claim, ni_direct(T_CLAIM, BASE), 1e-5)
assert close(ni_pess, ni_direct(T_CLAIM, PESSIMISTIC), 1e-5)

# convergence factor of the iteration
temps = iterate(BASE, TARGET, 5)
L_star = log_term(T_star, BASE, TARGET)
factor_predicted = -1.5 / L_star
factor_seen = (temps[4] - T_star) / (temps[3] - T_star)
assert close(factor_seen, factor_predicted, 0.02)

# logarithmic slope of the intrinsic density
E0 = BASE[0] + BASE[1] * T_REF
slope = 1.5 + E0 / (2 * K_B * T_star)
h = 1e-3
slope_direct = np.log(ni_direct(T_star * np.exp(h), BASE)
                      / ni_direct(T_star * np.exp(-h), BASE)) / (2 * h)
assert close(slope, slope_direct, 1e-4)

# doped layer at 1000 K (both parameter sets) and at the crossing
doped = {}
for name, T, case in (("claim", T_CLAIM, BASE),
                      ("pess", T_CLAIM, PESSIMISTIC),
                      ("star", T_star, BASE)):
    doped[name] = doped_formula(ni_formula(T, case))
    numeric = direct_densities(T, gap(T, case), case[2], DOPING)
    assert close(doped[name][0], numeric[0], 1e-5)
    assert close(doped[name][1], numeric[1], 1e-4)

# gap that would give the target density already at 1000 K
gap_required = 2 * K_B * T_CLAIM * np.log(n_eff(T_CLAIM, BASE) / TARGET)
assert close(direct_densities(T_CLAIM, gap_required, 1.0, 0.0)[0],
             TARGET, 1e-4)
assert gap_required < gap(T_CLAIM, BASE)

# ---------- numbers for the text ----------
print("INPUTS (rough band parameters)")
print("electron principal masses (m_e):", ELECTRON_MASSES)
print("conduction valleys:", VALLEYS)
print("hole mass (m_e):", HOLE_MASSES[0])
print(f"gap at 300 K: {BASE[0]:.2f} eV")
print(f"gap narrowing b: {BASE[1]:.1e} eV/K")
print(f"target density = doping: {TARGET:.1e} cm^-3")
print(f"Boltzmann constant: {K_B:.5e} eV/K")
print("INTERMEDIATE VALUES")
md = np.prod(ELECTRON_MASSES) ** (1 / 3)
print(f"electron DOS mass per valley: {md:.3f} m_e")
print(f"extrapolated gap E0: {E0:.3f} eV")
print(f"E0/(2k): {E0 / (2 * K_B):.0f} K")
print(f"b/(2k): {BASE[1] / (2 * K_B):.3f}")
print(f"exp(b/(2k)): {np.exp(BASE[1] / (2 * K_B)):.2f}")
print(f"Nc at 1000 K: {nc_claim:.3e} cm^-3")
nv_claim = effective_dos(T_CLAIM, HOLE_MASSES, 1)
print(f"Nv at 1000 K: {nv_claim:.3e} cm^-3")
print(f"N_eff at 1000 K: {n_eff(T_CLAIM, BASE):.3e} cm^-3")
print(f"L at 1000 K: {log_term(T_CLAIM, BASE, TARGET):.3f}")
for i, temp in enumerate(temps):
    print(f"iteration {i}: T = {temp:.2f} K")
print("RESULT AT THE CROSSING")
print(f"temperature: {T_star:.1f} K = {T_star - 273.15:.0f} deg C")
print(f"gap there: {gap(T_star, BASE):.3f} eV")
print(f"N_eff there: {n_eff(T_star, BASE):.3e} cm^-3")
print(f"L there: {L_star:.3f}")
print(f"error factor per round, -3/(2L): {factor_predicted:.4f}")
print(f"error factor seen, round 3 to 4: {factor_seen:.4f}")
print(f"d ln n_i / d ln T: {slope:.2f}")
print(f"doped layer n/N: {doped['star'][0] / DOPING:.4f}")
print(f"doped layer p/N: {doped['star'][1] / DOPING:.4f}")
print("AT 1000 K")
print(f"gap: {gap(T_CLAIM, BASE):.3f} eV")
print(f"intrinsic density: {ni_claim:.3e} cm^-3")
print(f"doped layer (n-N)/N: {doped['claim'][1] / DOPING:.3e}")
print(f"gap required for target density: {gap_required:.3f} eV")
print(f"gap margin: {gap(T_CLAIM, BASE) - gap_required:.3f} eV")
print("OTHER CASES")
print(f"n_i = 0.1 N reached at: {crossings['strict']:.0f} K")
print(f"gap fixed at 3.2 eV, crossing: {crossings['fixed']:.0f} K")
print(f"pessimistic inputs: gap {PESSIMISTIC[0]:.1f} eV at 300 K,",
      f"b {PESSIMISTIC[1]:.1e} eV/K, DOS factor {PESSIMISTIC[2]:.0f}")
print(f"pessimistic crossing: {crossings['pessimistic']:.0f} K")
print(f"pessimistic n_i at 1000 K: {ni_pess:.3e} cm^-3")
print(f"pessimistic (n-N)/N at 1000 K: {doped['pess'][1] / DOPING:.3e}")
print("verified")
```

Output:

```
INPUTS (rough band parameters)
electron principal masses (m_e): (0.6, 0.3, 0.3)
conduction valleys: 3
hole mass (m_e): 1.0
gap at 300 K: 3.20 eV
gap narrowing b: 4.0e-04 eV/K
target density = doping: 1.0e+15 cm^-3
Boltzmann constant: 8.61733e-05 eV/K
INTERMEDIATE VALUES
electron DOS mass per valley: 0.378 m_e
extrapolated gap E0: 3.320 eV
E0/(2k): 19264 K
b/(2k): 2.321
exp(b/(2k)): 10.18
Nc at 1000 K: 1.065e+20 cm^-3
Nv at 1000 K: 1.527e+20 cm^-3
N_eff at 1000 K: 1.275e+20 cm^-3
L at 1000 K: 14.077
iteration 0: T = 1000.00 K
iteration 1: T = 1368.45 K
iteration 2: T = 1324.19 K
iteration 3: T = 1328.69 K
iteration 4: T = 1328.23 K
iteration 5: T = 1328.28 K
RESULT AT THE CROSSING
temperature: 1328.3 K = 1055 deg C
gap there: 2.789 eV
N_eff there: 1.952e+20 cm^-3
L there: 14.503
error factor per round, -3/(2L): -0.1034
error factor seen, round 3 to 4: -0.1034
d ln n_i / d ln T: 16.00
doped layer n/N: 1.6180
doped layer p/N: 0.6180
AT 1000 K
gap: 2.920 eV
intrinsic density: 5.591e+12 cm^-3
doped layer (n-N)/N: 3.126e-05
gap required for target density: 2.026 eV
gap margin: 0.894 eV
OTHER CASES
n_i = 0.1 N reached at: 1160 K
gap fixed at 3.2 eV, crossing: 1502 K
pessimistic inputs: gap 3.1 eV at 300 K, b 6.0e-04 eV/K, DOS factor 4
pessimistic crossing: 1132 K
pessimistic n_i at 1000 K: 9.001e+13 cm^-3
pessimistic (n-N)/N at 1000 K: 8.038e-03
verified
```
